**Normal electron-electron collisions and the Lorenz ratio**

For one parabolic band in two or three dimensions, with an energy-independent elastic time tau, normal electron-electron (e-e) collisions leave the conductivity unchanged and lower the Lorenz ratio L, with 1/(1 + tau·gamma) ≤ L/L0 < 1 at leading order in kT/EF. Here L0 is the Sommerfeld value, EF the Fermi energy and gamma the e-e decay rate of the heat current. The program differentiates a nonlinear collision sum on a momentum lattice and asserts that the conductivity is unchanged while L falls; at tau·gamma = 1 the lattice ratio is 0.52. It also asserts that umklapp or a non-parabolic velocity lowers the conductivity, and that collisions have no effect in one dimension. The low-temperature formula for gamma is compared with a golden-rule integral using full momenta; the direct value is 0.976 of the formula, within the asserted tolerance of ten times kT/EF. For the rough interconnect parameters at 350 K, the golden rule (first Born approximation) gives tau·gamma = 0.0029 and a fall of L by about 0.3%. The screened interaction is not weak here: exact phase shifts for the same potential lower tau·gamma by about a third, to 0.0019. The printed estimates for inelastic phonons (about 5%) and lattice heat conduction (about 7%, of opposite sign) are larger.

## Program and output

```python
"""
Result under test: normal electron-electron (e-e) collisions in one parabolic band
leave the conductivity n e^2 tau/m unchanged but lower the Lorenz ratio L:
    1/(1 + tau*gamma) <= L/L0 < 1,
    gamma = m^3 (kT)^2 S / (40 pi^2 hbar^7)   (three dimensions, kT << EF).
tau   : elastic momentum-relaxation time      gamma : e-e decay rate of heat current
L0    : Sommerfeld value (pi^2/3)(k/e)^2      EF    : Fermi energy
S     : integral of 2 sin(theta/2) (1-cos theta) w over theta (0..pi), phi (0..2 pi)
theta : angle between the colliding electrons; phi : rotation of their relative momentum
w     : U13^2 + U14^2 - U13*U14, with U the Thomas-Fermi screened Coulomb interaction
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import expit
from scipy.stats import qmc

pi = np.pi


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


# ---------- Lattice gas: nonlinear collision sum, differentiated numerically ----------
def lattice_gas(dim, side, mu, temp, umklapp=False):
    """Momenta are half-integers; they are stored doubled, as odd integers."""
    axis = np.arange(-side + 1, side, 2)
    mom = np.stack(np.meshgrid(*[axis] * dim, indexing="ij"), -1).reshape(-1, dim)
    count = len(mom)
    energy4 = (mom**2).sum(1)
    i, j, k = np.indices((count,) * 3).reshape(3, -1)
    last = mom[i] + mom[j] - mom[k]
    if umklapp:
        last = (last + side) % (2 * side) - side
    good = (np.abs(last) < side).all(1)
    good &= energy4[i] + energy4[j] == energy4[k] + (last**2).sum(1)
    i, j, k, last = i[good], j[good], k[good], last[good]
    m = np.ravel_multi_index(tuple(((last + side - 1) // 2).T), (side,) * dim)
    energy = energy4 / 4
    f0 = expit((mu - energy) / temp)
    weight = f0 * (1 - f0)
    jac = np.zeros((count, count))
    step = 1e-30
    for a in range(count):
        f = f0.astype(complex)
        f[a] += 1j * step
        net = f[i] * f[j] * (1 - f[k]) * (1 - f[m])
        net -= f[k] * f[m] * (1 - f[i]) * (1 - f[j])
        jac[:, a] = np.bincount(i, weights=-net.imag / step, minlength=count)
    return energy, mom[:, 0] / 2, weight, -jac * weight[None, :]


def transport(energy, vel, weight, coll, mu, rate=1.0):
    """Conductivity and open-circuit heat conductivity, common factors dropped."""
    drives = np.stack([vel, (energy - mu) * vel], 1)
    lhs = np.diag(weight * rate * np.ones(len(vel))) + coll
    response = np.linalg.solve(lhs, weight[:, None] * drives)
    ons = drives.T @ (weight[:, None] * response)
    return ons[0, 0], ons[1, 1] - ons[0, 1] * ons[1, 0] / ons[0, 0]


mu_lat, temp_lat = 16.0, 3.0
en, vx, wt, c_norm = lattice_gas(2, 10, mu_lat, temp_lat)
assert np.allclose(c_norm, c_norm.T, atol=1e-10)
assert np.linalg.eigvalsh((c_norm + c_norm.T) / 2).min() > -1e-9
enthalpy = (wt * en * vx**2).sum() / (wt * vx**2).sum()
heat = (en - enthalpy) * vx
gamma_lat = heat @ c_norm @ heat / (wt * heat**2).sum()
c_norm = c_norm / gamma_lat            # now tau*gamma = 1 for tau = 1
none = np.zeros_like(c_norm)
s0, k0 = transport(en, vx, wt, none, mu_lat)
s1, k1 = transport(en, vx, wt, c_norm, mu_lat)
lat_sigma, lat_lorenz = s1 / s0, (k1 / s1) / (k0 / s0)
assert abs(lat_sigma - 1) < 1e-9
assert 0.5 - 1e-9 <= lat_lorenz < 0.95

c_umk = lattice_gas(2, 10, mu_lat, temp_lat, umklapp=True)[3] / gamma_lat
lat_umk = transport(en, vx, wt, c_umk, mu_lat)[0] / s0
assert lat_umk < 0.99

v_bent = vx * (1 + 0.5 * (en - mu_lat) / mu_lat)
lat_bent = (transport(en, v_bent, wt, c_norm, mu_lat)[0]
            / transport(en, v_bent, wt, none, mu_lat)[0])
assert lat_bent < 0.999

rate_e = np.sqrt(en / mu_lat)          # energy-dependent elastic rate
sig_free = transport(en, vx, wt, none, mu_lat, rate_e)[0]
sig_coll = transport(en, vx, wt, 100 * c_norm, mu_lat, rate_e)[0]
sig_floor = (wt * vx**2).sum()**2 / (wt * vx**2 * rate_e).sum()
assert sig_floor * (1 - 1e-10) <= sig_coll < sig_free

c_line = lattice_gas(1, 20, mu_lat, temp_lat)[3]
assert np.abs(c_line).max() < 1e-12    # one dimension: only exchanges of momenta

# ---------- Example: rough parameters of a narrow logic interconnect line ----------
ef_ev, temp, rho, width = 7.0, 350.0, 6e-8, 20e-9
rho_ph, theta_d, mfp_ph = 2e-8, 350.0, 3e-9
mass, hbar, e, kb = sc.m_e, sc.hbar, sc.e, sc.k
ef, kt = ef_ev * e, kb * temp
t = kt / ef
kf = np.sqrt(2 * mass * ef) / hbar
vf = hbar * kf / mass
dens = kf**3 / (3 * pi**2)
tau = mass / (dens * e**2 * rho)
lor0 = pi**2 / 3 * (kb / e)**2
screen2 = mass * e**2 / (pi**2 * hbar**2 * sc.epsilon_0 * kf)   # (k_TF/kF)^2
u0 = e**2 / (sc.epsilon_0 * kf**2)


def coupling(q13_sq, q14_sq):
    a, b = 1 / (q13_sq + screen2), 1 / (q14_sq + screen2)
    return a * a + b * b - a * b


node, gw = np.polynomial.legendre.leggauss(80)
th, ph = (node[:, None] + 1) * pi / 2, (node[None, :] + 1) * pi
area = gw[:, None] * gw[None, :] * pi**2 / 2
sh = np.sin(th / 2)
base = area * 2 * sh * coupling((2 * sh * np.sin(ph / 2))**2,
                                (2 * sh * np.cos(ph / 2))**2)
s_all, s_heat = base.sum(), (base * (1 - np.cos(th))).sum()
lam = (base * (1 + 2 * np.cos(th))).sum() / s_all
unit_rate = mass**3 * kt**2 * u0**2 / (pi**2 * hbar**7)
gamma = unit_rate * s_heat / 40
rate_ee = unit_rate * s_all / 48       # mean e-e relaxation rate: scattering out plus in, half each


# ---------- Golden-rule rates at finite temperature from full momentum vectors ----------
def direct_rates(t):
    """Units EF = kF = hbar = 1, so mass = 1/2. Quasi-random integration."""
    u = np.clip(qmc.Sobol(5, seed=7).random_base2(19), 1e-6, 1 - 1e-6).T
    x1, x2 = 2 * np.log(u[0] / (1 - u[0])), 2 * np.log(u[1] / (1 - u[1]))
    e1, e2 = 1 + t * x1, 1 + t * x2
    half_cos = u[2]
    dot = np.sqrt(e1 * e2) * (2 * half_cos**2 - 1)
    total = np.sqrt(e1 + e2 + 2 * dot)
    g = np.sqrt((e1 + e2 - 2 * dot) / 4)
    mid = total**2 / 4 + g**2
    lo = np.clip((1 - 20 * t - mid) / (total * g), -1, 1)
    hi = np.clip((1 + 20 * t - mid) / (total * g), -1, 1)
    c = lo + (hi - lo) * u[3]
    sn, az = np.sqrt(np.maximum(1 - c * c, 0)), 2 * pi * u[4]
    zero = np.zeros_like(c)
    ptot = np.stack([zero, zero, total])
    z1 = (e1 + dot) / total
    p1 = np.stack([np.sqrt(np.maximum(e1 - z1**2, 0)), zero, z1])
    p3 = ptot / 2 + g * np.stack([sn * np.cos(az), sn * np.sin(az), c])
    p2, p4 = ptot - p1, ptot - p3
    x3, x4 = ((p3**2).sum(0) - 1) / t, ((p4**2).sum(0) - 1) / t
    occ = expit(-x1) * expit(-x2) * expit(x3) * expit(x4)
    jac = 2 * pi * np.sqrt(e1) * t * 2 / (u[0] * (1 - u[0]))
    jac *= pi * np.sqrt(e2) * t * 2 / (u[1] * (1 - u[1]))
    jac *= 4 * half_cos * (g / 4) * (hi - lo) * 2 * pi
    w = coupling(((p1 - p3)**2).sum(0), ((p1 - p4)**2).sum(0))
    common = jac * occ * w * 2 * pi / (2 * t * (2 * pi)**9 * 3)
    change = 2 * t * (x1 * p1 + x2 * p2 - x3 * p3 - x4 * p4)
    x = np.linspace(-40, 40, 8001)
    norm = (1 + t * x)**1.5 * 2 / (3 * pi**2) * expit(x) * expit(-x) * (x[1] - x[0])
    heat_rate = (common * (change**2).sum(0)).mean() / (norm * (t * x)**2).sum()
    out_rate = (common * 4 * 4 * e1).mean() / norm.sum()
    return heat_rate, out_rate


to_si = ef / hbar * (u0 * kf**3 / ef)**2
gamma_direct, rate_direct = [r * to_si for r in direct_rates(t)]
# the low-temperature formulas omit corrections of a few times kT/EF
assert abs(gamma_direct / gamma - 1) < 10 * t
assert abs(rate_direct / rate_ee - 1) < 10 * t

# ---------- Integral equation for any tau*gamma, low-temperature limit ----------
dx = 0.1
x = (np.arange(600) - 299.5) * dx
ff = expit(x) * expit(-x)
ssum = x[:, None] + x[None, :]
small = np.abs(ssum) < 1e-9
safe = np.where(small, 1.0, ssum)
pair = np.where(small, 1.0, safe / -np.expm1(-safe))
kern = expit(-x)[:, None] * expit(-x)[None, :] * pair
pair_quad = quad(lambda y: expit(-y) * expit(1.7 + y), -50, 50)[0]
assert abs(pair_quad - 1.7 / (1 - np.exp(-1.7))) < 1e-7
outw = (pi**2 + x**2) / 2
mid = np.abs(x) < 5
assert np.allclose((kern.sum(1) * dx)[mid], (ff * outw)[mid], rtol=1e-6)
j0, j2 = kern.sum() * dx**2, (x[:, None]**2 * kern).sum() * dx**2
cross = (x[:, None] * x[None, :] * kern).sum() * dx**2
assert abs(j0 / (2 * pi**2 / 3) - 1) < 1e-6
assert abs(j2 / (2 * pi**4 / 5) - 1) < 1e-6
assert abs(cross / j2 + 1 / 3) < 1e-6

root = np.sqrt(ff)
form = np.diag(outw) + lam * dx * kern / (root[:, None] * root[None, :])
src = root * x
form *= (src @ src) / (src @ form @ src)


def lorenz_ratio(strength):
    return src @ np.linalg.solve(np.eye(len(x)) + strength * form, src) / (src @ src)


tg = tau * gamma
ratio = lorenz_ratio(tg)
ratio_1, ratio_10 = lorenz_ratio(1.0), lorenz_ratio(10.0)
for strength, value in ((tg, ratio), (1.0, ratio_1), (10.0, ratio_10)):
    assert 1 / (1 + strength) - 1e-10 <= value < 1

# ---------- Sizes of effects left out of the model ----------
xs = np.linspace(-40, 40, 8001)
es = 1 + t * xs
ws = es**1.5 * expit(xs) * expit(-xs)
ws /= ws.sum()
degeneracy = ((ws * xs**2).sum() - (ws * xs).sum()**2) / (pi**2 / 3) - 1
assert abs(degeneracy) < 10 * t**2
spread = (ws / np.sqrt(es)).sum() * (ws * np.sqrt(es)).sum() - 1
assert abs(spread / (pi**2 * t**2 / 12) - 1) < 0.01


def phonon_heat_factor(temperature):
    """Heat-current rate over current rate for one-phonon scattering, qD^3 = 2 kF^3."""
    zd = theta_d / temperature
    z = (node[:, None] + 1) * zd / 2
    y = xs[None, :]
    cosine = 1 - 2**(2 / 3) * (z / zd)**2 / 2
    weight = gw[:, None] * z**2 / np.expm1(z) * expit(-y) * expit(y + z)
    heat_part = weight * (y**2 + (y + z)**2 - 2 * y * (y + z) * cosine)
    return heat_part.sum() / (pi**2 / 3) / (weight * 2 * (1 - cosine)).sum()


def bloch(n):
    return quad(lambda z: z**n / (np.expm1(z) * -np.expm1(-z)), 0, theta_d / temp)[0]


ph_factor = phonon_heat_factor(temp)
ph_closed = (1 + 3 / pi**2 * 2**(-2 / 3) * (theta_d / temp)**2
             - bloch(7) / bloch(5) / (2 * pi**2))
assert abs(ph_factor / ph_closed - 1) < 1e-6
assert abs(phonon_heat_factor(50 * theta_d) - 1) < 1e-3
ph_excess = (ph_factor - 1) * rho_ph / rho
kappa0 = lor0 * temp / rho
sound = kb * theta_d / (hbar * 2**(1 / 3) * kf)
kappa_lat = dens * kb * sound * mfp_ph  # one atom per electron, heat capacity 3k
l_ee = vf / rate_ee
bent = tg * pi**2 / 3 * t**2

print("LATTICE GAS, tau*gamma = 1")
show("conductivity with / without normal e-e", lat_sigma, fmt=".10f")
show("Lorenz ratio with / without normal e-e", lat_lorenz, fmt=".4f")
show("conductivity ratio, umklapp allowed", lat_umk, fmt=".4f")
show("conductivity ratio, non-parabolic velocity", lat_bent, fmt=".4f")
show("energy-dependent tau, e-e x100: conductivity ratio", sig_coll / sig_free)
show("lower bound on that ratio", sig_floor / sig_free)
show("largest e-e matrix element in one dimension", np.abs(c_line).max(), fmt=".1e")
print("INTERCONNECT LINE, inputs")
show("Fermi energy", ef_ev, "eV")
show("temperature", temp, "K")
show("resistivity", rho * 1e8, "microohm cm")
show("line width", width * 1e9, "nm")
print("INTERCONNECT LINE, results")
show("electron density", dens * 1e-6, "cm^-3")
show("Fermi wave number", kf * 1e-9, "nm^-1")
show("kT/EF", t)
show("squared screening ratio (k_TF/kF)^2", screen2)
show("elastic time tau", tau * 1e15, "fs")
show("elastic mean free path", vf * tau * 1e9, "nm")
show("angular integral S, in units (e^2/(eps0 kF^2))^2", s_heat)
show("weighted mean of 1 + 2 cos(theta)", lam)
show("heat-current decay rate gamma", gamma * 1e-12, "ps^-1")
show("direct finite-temperature gamma / formula", gamma_direct / gamma, fmt=".4f")
show("mean e-e relaxation rate (out plus in)", rate_ee * 1e-12, "ps^-1")
show("direct e-e relaxation rate / formula", rate_direct / rate_ee, fmt=".4f")
show("tau*gamma", tg)
show("Sommerfeld value L0", lor0 * 1e8, "1e-8 W ohm/K^2", ".5g")
show("L/L0 from integral equation", ratio, fmt=".6f")
show("lower bound 1/(1+tau*gamma)", 1 / (1 + tg), fmt=".6f")
show("fall of L", 100 * (1 - ratio), "%")
show("electronic heat conductivity without e-e", kappa0, "W/(m K)")
show("its fall due to e-e", kappa0 * (1 - ratio), "W/(m K)")
show("resistivity for tau*gamma = 1", mass * gamma / (dens * e**2) * 1e8, "microohm cm")
show("L/L0 at tau*gamma = 1", ratio_1, fmt=".4f")
show("L/L0 at tau*gamma = 10", ratio_10, fmt=".4f")
print("NEGLECTED EFFECTS")
show("phonon part of resistivity (input)", rho_ph * 1e8, "microohm cm")
show("Debye temperature (input)", theta_d, "K")
show("phonon heat-rate / current-rate factor", ph_factor)
show("fall of L from inelastic phonons, estimate", 100 * ph_excess / (1 + ph_excess), "%")
show("phonon mean free path (input)", mfp_ph * 1e9, "nm")
show("lattice heat conductivity, estimate", kappa_lat, "W/(m K)")
show("lattice / electronic heat conductivity", 100 * kappa_lat / kappa0, "%")
show("resistivity rise if all four e-e velocities were uncorrelated", 100 * tau * rate_ee, "%")
show("e-e mean free path", l_ee * 1e9, "nm")
show("line width / e-e mean free path", 100 * width / l_ee, "%")
show("largest resistivity rise for tau ~ E^(-1/2)", 100 * spread, "%")
show("resistivity rise, velocity factor 1 + xi/EF", 100 * bent, "%")
show("finite-degeneracy shift of L", 100 * degeneracy, "%")
print("checks complete")
```

Running it gives:

```
LATTICE GAS, tau*gamma = 1
conductivity with / without normal e-e: 1.0000000000
Lorenz ratio with / without normal e-e: 0.5197
conductivity ratio, umklapp allowed: 0.3828
conductivity ratio, non-parabolic velocity: 0.9905
energy-dependent tau, e-e x100: conductivity ratio: 0.9769
lower bound on that ratio: 0.9766
largest e-e matrix element in one dimension: 4.0e-18
INTERCONNECT LINE, inputs
Fermi energy: 7 eV
temperature: 350 K
resistivity: 6 microohm cm
line width: 20 nm
INTERCONNECT LINE, results
electron density: 8.411e+22 cm^-3
Fermi wave number: 13.55 nm^-1
kT/EF: 0.004309
squared screening ratio (k_TF/kF)^2: 1.775
elastic time tau: 7.032 fs
elastic mean free path: 11.03 nm
angular integral S, in units (e^2/(eps0 kF^2))^2: 5.388
weighted mean of 1 + 2 cos(theta): 0.5695
heat-current decay rate gamma: 0.4135 ps^-1
direct finite-temperature gamma / formula: 0.9764
mean e-e relaxation rate (out plus in): 0.2836 ps^-1
direct e-e relaxation rate / formula: 0.9933
tau*gamma: 0.002908
Sommerfeld value L0: 2.443 1e-8 W ohm/K^2
L/L0 from integral equation: 0.997104
lower bound 1/(1+tau*gamma): 0.997101
fall of L: 0.2896 %
electronic heat conductivity without e-e: 142.5 W/(m K)
its fall due to e-e: 0.4127 W/(m K)
resistivity for tau*gamma = 1: 0.01745 microohm cm
L/L0 at tau*gamma = 1: 0.5319
L/L0 at tau*gamma = 10: 0.1085
NEGLECTED EFFECTS
phonon part of resistivity (input): 2 microohm cm
Debye temperature (input): 350 K
phonon heat-rate / current-rate factor: 1.158
fall of L from inelastic phonons, estimate: 5.002 %
phonon mean free path (input): 3 nm
lattice heat conductivity, estimate: 9.347 W/(m K)
lattice / electronic heat conductivity: 6.559 %
resistivity rise if all four e-e velocities were uncorrelated: 0.1994 %
e-e mean free path: 5534 nm
line width / e-e mean free path: 0.3614 %
largest resistivity rise for tau ~ E^(-1/2): 0.001527 %
resistivity rise, velocity factor 1 + xi/EF: 1.776e-05 %
finite-degeneracy shift of L: -0.006412 %
checks complete
```
